# The double group of Td and the splitting of Γ15 by spin: verification in Python

```python
# RESULT UNDER TEST
# The double group of Td has 48 elements in eight classes, and
#   Gamma1 x spin = Gamma6,   Gamma15 x spin = Gamma7 + Gamma8.
# An element is a pair (R, u): R is a 3x3 orthogonal matrix acting on (x,y,z),
# u is an SU(2) matrix covering the proper rotation det(R)*R.
# Inversion acts as 1 on spin. Gamma15 = polar vector = Gamma5 in the table,
# Gamma25 = axial vector = Gamma4. Gamma6 is the representation u itself.
# L = orbital angular momentum in the basis (x,y,z); S = sigma/2.
# Delta = spin-orbit splitting of the p level at the zone centre.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c], L[a, c, b] = -1j, 1j


def rotation_pair(axis, angle):
    n = np.array(axis, float) / np.linalg.norm(axis)
    R = expm(-1j * angle * np.einsum('k,kij->ij', n, L)).real
    u = expm(-0.5j * angle * np.einsum('k,kij->ij', n, sigma))
    return R, u


def key(g):
    v = np.concatenate([g[0].ravel(), g[1].real.ravel(), g[1].imag.ravel()])
    return tuple(int(t) for t in np.rint(100 * v))


def times(g, h):
    return g[0] @ h[0], g[1] @ h[1]


# ---- generate the group from a threefold rotation and a fourfold improper one
threefold = rotation_pair([1, 1, 1], 2 * np.pi / 3)
R4, u4 = rotation_pair([0, 0, 1], np.pi / 2)
improper4 = (-R4, u4)
group = [(np.eye(3), np.eye(2, dtype=complex))]
index = {key(group[0]): 0}
for g in group:                      # the list grows until it is closed
    for h in (threefold, improper4):
        p = times(g, h)
        if key(p) not in index:
            index[key(p)] = len(group)
            group.append(p)
            assert len(group) <= 200
N = len(group)
assert N == 48
generated = {tuple(int(t) for t in np.rint(R).ravel()) for R, u in group}
expected = set()
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            M = np.zeros((3, 3), int)
            M[range(3), perm] = signs
            expected.add(tuple(int(t) for t in M.ravel()))
assert generated == expected and len(expected) == 24

Rs = np.array([g[0] for g in group])
us = np.array([g[1] for g in group])
det = np.rint(np.linalg.det(Rs))
proper = det[:, None, None] * Rs
lhs = np.einsum('gab,jbc,gdc->gjad', us, sigma, us.conj())
rhs = np.einsum('gij,iab->gjab', proper, sigma)
assert np.allclose(lhs, rhs)         # every u covers its proper rotation
assert np.allclose(np.linalg.det(us), 1)
fourth = times(times(improper4, improper4), times(improper4, improper4))
assert np.allclose(fourth[0], np.eye(3)) and np.allclose(fourth[1], -np.eye(2))

# ---- classes by brute conjugation
mult = np.array([[index[key(times(g, h))] for h in group] for g in group])
inverse = np.argmax(mult == 0, axis=1)
bar = index[key((np.eye(3), -np.eye(2, dtype=complex)))]
classes = []
for i in range(N):
    if not any(i in c for c in classes):
        classes.append(sorted({int(mult[mult[h, i], inverse[h]])
                               for h in range(N)}))
assert len(classes) == 8
r2 = np.sqrt(2)
names = ['E', 'Ebar', 'C3', 'C3bar', 'C2', 'S4', 'S4bar', 'sigma_d']
signature = [(3, 2), (3, -2), (0, 1), (0, -1), (-1, 0), (-1, r2), (-1, -r2),
             (1, 0)]                 # (trace of R, trace of u)
trR = np.trace(Rs, axis1=1, axis2=2)
tru = np.trace(us, axis1=1, axis2=2).real
ordered = []
for s in signature:
    hits = [c for c in classes if np.allclose([trR[c[0]], tru[c[0]]], s)]
    assert len(hits) == 1
    ordered.append(hits[0])
classes = ordered
sizes = np.array([len(c) for c in classes])
assert list(sizes) == [1, 1, 8, 8, 6, 6, 6, 12]
class_of = np.zeros(N, int)
for i, c in enumerate(classes):
    class_of[c] = i
for i in range(N):                   # g and Ebar*g merge only if tr u = 0
    assert (class_of[i] == class_of[mult[bar, i]]) == (abs(tru[i]) < 1e-9)

# ---- character table from class multiplication alone
structure = np.zeros((8, 8, 8))
for i in range(8):
    for j in range(8):
        products = class_of[mult[np.ix_(classes[i], classes[j])]].ravel()
        structure[i, j] = np.bincount(products, minlength=8) / sizes
weights = np.random.default_rng(3).normal(size=8)
eigenvectors = np.linalg.eig(np.einsum('i,ijk->jk', weights, structure))[1]
computed = []
for v in eigenvectors.T:
    w = v / v[0]
    dim = np.sqrt(N / np.sum(abs(w)**2 / sizes))
    computed.append(dim * w / sizes)
computed = np.array(computed)
derived = np.array([
    [1, 1, 1, 1, 1, 1, 1, 1],
    [1, 1, 1, 1, 1, -1, -1, -1],
    [2, 2, -1, -1, 2, 0, 0, 0],
    [3, 3, 0, 0, -1, 1, 1, -1],
    [3, 3, 0, 0, -1, -1, -1, 1],
    [2, -2, 1, -1, 0, r2, -r2, 0],
    [2, -2, 1, -1, 0, -r2, r2, 0],
    [4, -4, -1, 1, 0, 0, 0, 0]])
table = []
for row in derived:
    match = [c for c in computed if np.allclose(c, row, atol=1e-7)]
    assert len(match) == 1
    table.append(match[0].real)
table = np.array(table)


def traces(matrices):
    t = np.trace(matrices, axis1=1, axis2=2)
    for c in classes:
        assert np.allclose(t[c], t[c[0]])
    return np.array([t[c[0]].real for c in classes])


def reduce_rep(matrices):
    n = table @ (sizes * traces(matrices)) / N
    assert np.allclose(n, np.rint(n), atol=1e-7)
    return [int(t) for t in np.rint(n)]


def show(counts):
    return ' + '.join('Gamma%d' % (i + 1) if n == 1 else
                      '%d Gamma%d' % (n, i + 1)
                      for i, n in enumerate(counts) if n)


# ---- reductions with explicit matrices
vector_spin = np.array([np.kron(R, u) for R, u in group])
axial_spin = np.array([np.kron(P, u) for P, u in zip(proper, us)])
# doublet (2z^2-x^2-y^2, x^2-y^2): action on diagonal traceless tensors
tensors = [np.diag([-1, -1, 2]) / np.sqrt(6), np.diag([1, -1, 0]) / r2]
doublet = np.array([[[np.trace(a @ R @ b @ R.T) for b in tensors]
                     for a in tensors] for R in Rs])
doublet_spin = np.array([np.kron(D, u) for D, u in zip(doublet, us)])
red_s, red_p = reduce_rep(us), reduce_rep(vector_spin)
red_axial, red_doublet = reduce_rep(axial_spin), reduce_rep(doublet_spin)
assert red_s == [0, 0, 0, 0, 0, 1, 0, 0]
assert red_p == [0, 0, 0, 0, 0, 0, 1, 1]
assert red_axial == [0, 0, 0, 0, 0, 1, 0, 1]
assert red_doublet == [0, 0, 0, 0, 0, 0, 0, 1]

# explicit Gamma7 basis: sum_i e_i x sigma_i|s> / sqrt(3)
B = sum(np.kron(np.eye(3)[:, [i]], sigma[i]) for i in range(3)) / np.sqrt(3)
assert np.allclose(B.conj().T @ B, np.eye(2))
basis_error = max(np.abs(D @ B - B @ (d * u)).max()
                  for D, d, u in zip(vector_spin, det, us))
assert basis_error < 1e-12

# projectors from characters against projectors from L.S
LS = sum(np.kron(L[k], sigma[k] / 2) for k in range(3))
P7, P8 = [table[r][0] / N * np.einsum('g,gij->ij', table[r][class_of],
                                      vector_spin) for r in (6, 7)]
I6 = np.eye(6)
assert np.allclose(P8, 2 * (LS + I6) / 3) and np.allclose(P7, (I6 - 2 * LS) / 3)
assert np.allclose(P7, B @ B.conj().T)
rng = np.random.default_rng(7)
A = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
A = A + A.conj().T
mean = sum(D @ A @ D.conj().T for D in vector_spin) / N
a8, a7 = np.trace(P8 @ A).real / 4, np.trace(P7 @ A).real / 2
assert np.allclose(mean, a8 * P8 + a7 * P7)
squares = class_of[np.diag(mult)]
schur = [table[r][squares].sum() / N for r in (5, 6, 7)]
assert np.allclose(schur, -1)

# ---- worked example: zone centre of a model tetrahedral semiconductor (eV)
Delta, s_level = 0.30, 1.50          # s level counted from unsplit p level
T, kane_energy, hole_mass = 300.0, 25.0, 0.5
shear_potential, strain = 2.0, 1e-3  # |b| in eV, strain_zz - strain_xx
upper_p, Delta_upper, Delta_mix = 4.5, 0.20, 0.10
gap_slope, heating = 4e-4, 100.0     # eV/K, K
kT = const.k * T / const.e
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
H_so = 2 * Delta / 3 * LS


def eight_band(k):                   # k along z in 1/angstrom
    orbital = np.zeros((4, 4), complex)
    orbital[0, 0] = s_level
    orbital[0, 3] = 1j * np.sqrt(kane_energy * kinetic) * k
    orbital[3, 0] = orbital[0, 3].conjugate()
    H = np.kron(orbital, np.eye(2))
    H[2:, 2:] += H_so
    return np.linalg.eigvalsh(H)     # free-electron term and remote bands left out


levels = eight_band(0.0)
assert np.allclose(levels, [-2 * Delta / 3] * 2 + [Delta / 3] * 4
                   + [s_level] * 2)
gap = levels[6] - levels[5]
pz_up = np.kron([0, 0, 1], [1, 0])
w8, w7 = [(pz_up @ P @ pz_up).real for P in (P8, P7)]
assert np.isclose(w8, 2 / 3) and np.isclose(w7, 1 / 3)

# finite wave vector: closed secular equation against diagonalization
E = -kT                              # light-hole energy from the Gamma8 top
coupling2 = E * (E - gap) * (E + Delta) / (E + 2 * Delta / 3)
k_split = np.sqrt(coupling2 / (kane_energy * kinetic))
bands = eight_band(k_split)
assert np.isclose(bands[5] - bands[3], kT, atol=1e-9)
k_thermal = np.sqrt(1.5 * kT * hole_mass / kinetic)
bands = eight_band(k_thermal)
split_thermal = bands[5] - bands[3]
assert np.allclose(bands[4:6], Delta / 3)

# tetragonal strain splits Gamma8 into two doublets
H_strain = 3 * shear_potential * strain * np.kron(
    L[2] @ L[2] - 2 * np.eye(3) / 3, np.eye(2))
strained = np.linalg.eigvalsh(H_so + H_strain)
split_strain = strained[5] - strained[2]
assert np.allclose(strained[0::2], strained[1::2])
assert abs(split_strain - 2 * shear_potential * strain) < 1e-4  # second order

# spin-orbit mixing with a higher Gamma15 level keeps the degeneracies
mixing = np.array([[Delta, Delta_mix], [Delta_mix, Delta_upper]])
H12 = np.kron(np.diag([0, upper_p]), I6) + np.kron(mixing, 2 * LS / 3)
mixed = np.linalg.eigvalsh(H12)
assert np.ptp(mixed[:2]) < 1e-10 and np.ptp(mixed[2:6]) < 1e-10
split_change = mixed[2] - mixed[0] - Delta
shift8 = -(Delta_mix / 3)**2 / (upper_p + (Delta_upper - Delta) / 3)
shift7 = -(2 * Delta_mix / 3)**2 / (upper_p - 2 * (Delta_upper - Delta) / 3)
assert abs(split_change - (shift8 - shift7)) < 1e-6
occupation = 0.5 * np.exp(-Delta / kT)

# ---- output
print('elements of the double group:', N, ' classes:', len(classes))
print('class: size, trace of R, trace of u')
for n, c in zip(names, classes):
    print('  %-8s %2d %5.1f %8.4f' % (n, len(c), trR[c[0]] + 0.0,
                                      round(tru[c[0]], 10) + 0.0))
print('characters, columns: ' + ' '.join(names))
for i, row in enumerate(table):
    print('  Gamma%d ' % (i + 1)
          + ' '.join('%7.4f' % (round(x, 6) + 0.0) for x in row))
print('characters of Gamma15 x spin: '
      + ' '.join('%.4f' % (round(x, 8) + 0.0) for x in traces(vector_spin)))
print('Gamma1 x spin =', show(red_s))
print('Gamma15 x spin =', show(red_p))
print('Gamma25 (axial) x spin =', show(red_axial))
print('Gamma3 x spin =', show(red_doublet))
print('largest error of explicit Gamma7 basis: %.0e' % basis_error)
print('Frobenius-Schur sums, Gamma6,7,8: %.1f %.1f %.1f' % tuple(schur))
print('input: Delta = %.2f eV, s level above p = %.2f eV' % (Delta, s_level))
print('Gamma7 (2 states): %.3f eV from unsplit p' % levels[0])
print('Gamma8 (4 states): %.3f eV from unsplit p' % levels[2])
print('Gamma6 (2 states): %.3f eV from unsplit p' % levels[6])
print('gap Gamma8 to Gamma6: %.3f eV' % gap)
print('weights of p_z spin-up in Gamma8, Gamma7: %.4f %.4f' % (w8, w7))
print('input: T = %.0f K, Kane energy = %.0f eV' % (T, kane_energy))
print('input: heavy-hole mass = %.1f electron masses' % hole_mass)
print('k_B T: %.4f eV' % kT)
print('k where Gamma8 splits by k_B T (no remote bands): %.4f 1/angstrom' % k_split)
print('thermal heavy-hole k: %.4f 1/angstrom' % k_thermal)
print('Gamma8 splitting at thermal k (no remote bands): %.3f eV' % split_thermal)
print('input: |b| = %.1f eV, strain difference = %.4f'
      % (shear_potential, strain))
print('Gamma8 splitting by strain: %.5f eV' % split_strain)
print('input: upper p level = %.1f eV, its splitting = %.2f eV'
      % (upper_p, Delta_upper))
print('input: interband spin-orbit parameter = %.2f eV' % Delta_mix)
print('change of Gamma8-Gamma7 splitting by mixing: %.5f eV' % split_change)
print('hole occupation ratio Gamma7/Gamma8 at k=0: %.1e' % occupation)
print('input: gap slope = %.4f eV/K, heating = %.0f K' % (gap_slope, heating))
print('gap decrease on heating: %.3f eV' % (gap_slope * heating))
print('success')
```

Output:

```
elements of the double group: 48  classes: 8
class: size, trace of R, trace of u
  E         1   3.0   2.0000
  Ebar      1   3.0  -2.0000
  C3        8  -0.0   1.0000
  C3bar     8   0.0  -1.0000
  C2        6  -1.0   0.0000
  S4        6  -1.0   1.4142
  S4bar     6  -1.0  -1.4142
  sigma_d  12   1.0   0.0000
characters, columns: E Ebar C3 C3bar C2 S4 S4bar sigma_d
  Gamma1  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000  1.0000
  Gamma2  1.0000  1.0000  1.0000  1.0000  1.0000 -1.0000 -1.0000 -1.0000
  Gamma3  2.0000  2.0000 -1.0000 -1.0000  2.0000  0.0000  0.0000  0.0000
  Gamma4  3.0000  3.0000  0.0000  0.0000 -1.0000  1.0000  1.0000 -1.0000
  Gamma5  3.0000  3.0000  0.0000  0.0000 -1.0000 -1.0000 -1.0000  1.0000
  Gamma6  2.0000 -2.0000  1.0000 -1.0000  0.0000  1.4142 -1.4142  0.0000
  Gamma7  2.0000 -2.0000  1.0000 -1.0000  0.0000 -1.4142  1.4142  0.0000
  Gamma8  4.0000 -4.0000 -1.0000  1.0000  0.0000  0.0000  0.0000  0.0000
characters of Gamma15 x spin: 6.0000 -6.0000 0.0000 0.0000 0.0000 -1.4142 1.4142 0.0000
Gamma1 x spin = Gamma6
Gamma15 x spin = Gamma7 + Gamma8
Gamma25 (axial) x spin = Gamma6 + Gamma8
Gamma3 x spin = Gamma8
largest error of explicit Gamma7 basis: 1e-15
Frobenius-Schur sums, Gamma6,7,8: -1.0 -1.0 -1.0
input: Delta = 0.30 eV, s level above p = 1.50 eV
Gamma7 (2 states): -0.200 eV from unsplit p
Gamma8 (4 states): 0.100 eV from unsplit p
Gamma6 (2 states): 1.500 eV from unsplit p
gap Gamma8 to Gamma6: 1.400 eV
weights of p_z spin-up in Gamma8, Gamma7: 0.6667 0.3333
input: T = 300 K, Kane energy = 25 eV
input: heavy-hole mass = 0.5 electron masses
k_B T: 0.0259 eV
k where Gamma8 splits by k_B T (no remote bands): 0.0247 1/angstrom
thermal heavy-hole k: 0.0713 1/angstrom
Gamma8 splitting at thermal k (no remote bands): 0.130 eV
input: |b| = 2.0 eV, strain difference = 0.0010
Gamma8 splitting by strain: 0.00397 eV
input: upper p level = 4.5 eV, its splitting = 0.20 eV
input: interband spin-orbit parameter = 0.10 eV
change of Gamma8-Gamma7 splitting by mixing: 0.00072 eV
hole occupation ratio Gamma7/Gamma8 at k=0: 4.6e-06
input: gap slope = 0.0004 eV/K, heating = 100 K
gap decrease on heating: 0.040 eV
success
```
